# Keeping nonlocal projectors sparse with a bordered grid Hamiltonian

On a square grid of 961 points, a model Hamiltonian with a local potential has 4681 nonzero matrix elements. Adding the separable nonlocal potential of nine identical wells, with four projectors each, raises the count to 47179. If the same physics is written with 36 additional unknowns, one per projector, the enlarged matrix has only 9937 stored entries, counting each atom's $4\times4$ coupling block as full. Its triangular factor has 20745 entries below the diagonal, against 103038 for the original matrix when the grid points are eliminated in the same order. In a suitable order the larger matrix is thus cheaper to factorize, yet it contains the same Green function. The second fact follows from one block elimination; the first depends on when the projectors are eliminated.

Let the grid cell have measure $w$, and represent an orbital by $\psi_g=\sqrt w\,\psi(\mathbf r_g)$, so that its norm is $\sum_g|\psi_g|^2$. A separable nonlocal potential acts as

$$
(V_{\rm nl}\psi)(\mathbf r)=\sum_{ij}\beta_i(\mathbf r)D_{ij}\int\beta_j(\mathbf r')\psi(\mathbf r')\,d\mathbf r'.
$$

Replace the integral by $w\sum_{g'}$ and multiply the equation by $\sqrt w$. With $B_{gi}=\sqrt w\,\beta_i(\mathbf r_g)$ this gives

$$
(V_{\rm nl}\psi)_g=\sum_{ij}B_{gi}D_{ij}\sum_{g'}B_{g'j}\psi_{g'},\qquad V_{\rm nl}=BDB^T .
$$

All matrices are taken real and symmetric where appropriate, and $D$ couples only projectors of the same atom. The full Hamiltonian is $H=H_{\rm loc}+BDB^T$, where $H_{\rm loc}$ contains the kinetic stencil and the local potential. The matrix to be inverted at energy $z$ is

$$
K=A+BDB^T,\qquad A=H_{\rm loc}-z .
$$

An element $(BDB^T)_{gg'}$ is generally nonzero whenever $g$ and $g'$ lie in the support of the same atom, however far apart they are within it. A support of $m$ points therefore produces $m^2$ elements, although the block has rank at most $p$, the number of projectors on the atom. The low rank is hidden by multiplying the factors together.

To keep the factors separate, introduce the amplitudes $c=DB^T\psi$. For invertible $D$, the equation $K\psi=f$ is equivalent to the pair

$$
A\psi+Bc=f,\qquad B^T\psi-D^{-1}c=0 .
$$

Its coefficient matrix is

$$
M=\begin{pmatrix}A&B\\B^T&-D^{-1}\end{pmatrix}.
$$

Eliminating the second block leaves the Schur complement on the grid,

$$
A-B(-D^{-1})^{-1}B^T=A+BDB^T=K .
$$

The minus sign in the corner is what gives the nonlocal term its correct sign. The elimination can be written as a factorization,

$$
M=\begin{pmatrix}I&-BD\\0&I\end{pmatrix}
\begin{pmatrix}K&0\\0&-D^{-1}\end{pmatrix}
\begin{pmatrix}I&0\\-DB^T&I\end{pmatrix}.
$$

Multiplying out, the upper right block is $(-BD)(-D^{-1})=B$, and the upper left block is $K+B(-DB^T)=A$. The outer factors have unit determinant, so $M$ is invertible precisely when $K$ is, that is, when $z$ is not an eigenvalue of $H$.

With $G=K^{-1}$, inverting the three factors in reverse order gives

$$
M^{-1}=\begin{pmatrix}I&0\\DB^T&I\end{pmatrix}
\begin{pmatrix}G&0\\0&-D\end{pmatrix}
\begin{pmatrix}I&BD\\0&I\end{pmatrix}
$$

$$
\phantom{M^{-1}}=\begin{pmatrix}G&GBD\\DB^TG&-D+DB^TGBD\end{pmatrix}.
$$

The grid block is the full Green function, including the nonlocal potential. The other blocks carry its projections, which will supply the nonlocal energy.

Two limits show what the border does. If $D\to0$, the corner $-D^{-1}$ grows without bound, the amplitudes $c$ are forced to zero, and $K\to A$. If instead all eigenvalues of $D$ grow in magnitude, the corner vanishes and the second equation becomes the constraint $B^T\psi=0$: the solution is orthogonal to every projector. The bordered matrix has a finite limit there, while the atomic blocks of $K$ diverge.

A singular $D$ has no inverse, but it does not prevent bordering. Use two auxiliary vectors, $v=B^T\psi$ and $u=Dv$, and write

$$
\begin{pmatrix}A&B&0\\B^T&0&-I\\0&-I&D\end{pmatrix}
\begin{pmatrix}\psi\\u\\v\end{pmatrix}=\begin{pmatrix}f\\0\\0\end{pmatrix}.
$$

The last two rows give $v=B^T\psi$ and $u=DB^T\psi$, and the first becomes $K\psi=f$. For a coupling matrix of rank 27 in a space of 36 projectors, the grid block of this inverse agrees with the directly computed Green function to $5\times10^{-16}\ \mathrm{Ha}^{-1}$.

The example is a two-dimensional model in Hartree atomic units, not a real material. The grid has 31 by 31 points with spacing $h=0.5$ bohr and hard walls, so $w=h^2$. Each Gaussian well is 2 Ha deep, and its projectors vanish beyond 2.4 bohr. Two projectors are s-like and two p-like, with

$$
D_{\rm atom}=\begin{pmatrix}-0.6&0.3&0&0\\0.3&0.4&0&0\\0&0&0.5&0\\0&0&0&0.5\end{pmatrix}\ \mathrm{Ha}.
$$

Each support contains $m=71$ points. The five-point stencil has $5\times961-4\times31=4681$ nonzeros, the subtraction accounting for missing neighbours at the walls. The border adds $2\times36\times71=5112$ elements, and the corner adds $9\times4^2=144$ if each atomic block is stored in full. The sum is 9937. In $K$, the dense blocks alone have $9\times71^2=45369$ elements; the remaining 1810 are stencil elements outside them.

Per atom, bordering replaces $m^2$ stored elements by $2mp+p^2$, apart from the overlap with the stencil. It saves storage if $p/m<\sqrt2-1\approx0.41$. Here $p/m=4/71$. For projectors nearly as numerous as their grid points there would be no low rank to exploit.

A sparse matrix need not have a sparse factor. When a vertex of the matrix graph is eliminated, its remaining neighbours all become coupled, barring accidental cancellations. Repeating this gives a path rule: after a set $E$ has been eliminated, two remaining vertices are coupled if and only if the original graph has a path between them whose intermediate vertices all belong to $E$. The rule follows by induction. Eliminating one more vertex $v$ couples $i$ and $j$ if both were coupled to $v$, which joins two paths at $v$. Conversely, any path through $E$ and $v$ can be shortened to visit $v$ once, and splits there into two paths of the earlier kind. Hence the factor has an entry between $i$ and $j$ when they are joined by a path whose interior vertices precede both.

If the projectors are eliminated first, every atomic support becomes fully coupled and the pattern of $K$ returns. This order gives 105648 factor entries. The excess over the 103038 entries of $K$ is $36\times71+9\times6=2610$: each projector column contains its support, and the four projectors of one atom have six mutual pairs. Bordering has then gained nothing.

Eliminating all grid points first is the opposite extreme. If $A$ is invertible, it leaves the Schur complement on the projectors,

$$
S=-D^{-1}-B^TA^{-1}B .
$$

Since $A^{-1}$ generally connects distant points, $S$ generally couples all projectors. For 36 projectors this is harmless, but for a large system $S$ becomes a dense matrix whose dimension grows with the number of atoms.

Nested dissection offers an intermediate position. A rectangle of grid points is cut by a line; the two halves are ordered first, recursively, and the line last. For each atom, take the smallest rectangle $Q$ of this recursion that contains its whole support, and place its projectors after all grid points of $Q$. The grid-grid part of the factor then has exactly the pattern obtained from $H_{\rm loc}$ alone.

To prove this, consider two grid points $i,j$ joined by a path whose interior vertices precede both, and suppose that it passes through projectors. Consecutive projectors on the path belong to one atom, because $D$ does not couple different atoms. Such a run is entered and left through support points in $Q$. All points of $Q$ precede the projectors, which precede $i$ and $j$; therefore $i$ and $j$ lie outside $Q$. The rectangle $Q$ is connected by the local stencil, so the run can be replaced by a route inside $Q$ that uses only grid points preceding $i$ and $j$. Replacing every run leaves a path of the local problem. Conversely, every local path is still present in $M$, so the patterns are equal. The equality was tested entry by entry on both grids considered here.

Physically, once all points of $Q$ have been eliminated, the local Hamiltonian already couples all remaining grid neighbours of $Q$ to one another. The projectors change the values of those couplings but create no new ones among grid points. The price lies in the border: the factor grows from 13831 to 20745 entries, and all 6914 additional entries involve projectors. With each atomic block counted as full, 2610 of these are stored couplings of $M$ and 4304 are fill. In assembled $K$, by contrast, a dividing line fails to separate its two sides wherever an atomic support straddles it.

These counts depend on the ordering, and nested dissection was designed for the local stencil. A fairer treatment of $K$ lets a greedy rule eliminate, at each step, the vertex with the fewest remaining neighbours. The factors of $H_{\rm loc}$, $M$ and $K$ then have 10460, 13790 and 32556 entries. Here ties are broken in favour of the lowest vertex number; in 40 trials with random vertex numbering, the count for $M$ rose by up to 16 percent. The advantage of $M$ over $K$ falls from a factor of 5.0 to 2.4, but remains. No order could remove it, since the nine fully coupled supports alone give the factor of $K$ at least $9\times71\times70/2=22365$ entries. This greedy order does not enforce the placement of projectors, so the fill theorem does not cover it.

On a 63 by 63 grid with 36 wells, the dissection order gives 81447, 115923 and 423714 entries. Relative to $H_{\rm loc}$, the factor of $M$ is 1.42 times as large, compared with 1.50 on the smaller grid. The ratio of $K$ to $M$ falls from 5.0 to 3.7. Per grid point, $K$ stays near 107 entries, while $M$ rises from 21.6 to 29.2, so the smaller advantage reflects growth in the bordered factor. Two sizes do not establish an asymptotic law. The sum of squared column lengths, which measures the arithmetic of the factorization, favours $M$ over $K$ by factors of 22 and 9.9 on the two grids.

A prescribed order is useful only if no pivot vanishes. Let $z=E+i\eta$ with $\eta>0$, and let $M_k$ be the leading block containing the first $k$ vertices. Split a vector $x$ into grid components $u$ and projector components $v$. Everything in $M_k$ is real and symmetric except $-z$ on the grid diagonal, so

$$
\operatorname{Im}(x^\dagger M_kx)=-\eta\,u^\dagger u .
$$

If $M_kx=0$, then $u=0$, and the grid rows reduce to $B_kv=0$, where $B_k$ is the part of $B$ inside the leading block. Since each included projector follows its entire support, $B_k$ contains all nonzero elements of its columns. For linearly independent projectors this implies $v=0$. Every leading block is therefore nonsingular, and the factorization $M=L\Delta L^T$, with unit lower triangular $L$ and diagonal $\Delta$, exists without row exchanges. Here $M$ denotes the reordered matrix, and the transpose is not conjugated because $M$ is complex symmetric.

For a grid pivot $\Delta_k$ there is also a bound. Solve $M_kx=e_k$, where $e_k$ is the last unit vector. Because $L_k^{-1}e_k=e_k$ for the leading part $L_k$ of $L$, the last component is $x_k=e_k^TM_k^{-1}e_k=1/\Delta_k$. Also $x^\dagger M_kx=x_k^*$, so taking imaginary parts gives

$$
\operatorname{Im}x_k=\eta\,u^\dagger u\ge\eta|x_k|^2 .
$$

Since $|x_k|\ge\operatorname{Im}x_k$, it follows that $|x_k|\le1/\eta$ and $|\Delta_k|\ge\eta$. In the contour calculation below, the smallest ratio $|\Delta_k|/\eta$ for a grid pivot is 31, well above the bound of one. Projector pivots are nonzero but have no such uniform bound; the smallest found is $0.22\ \mathrm{Ha}^{-1}$. A nearly singular $D$ can still cost accuracy if its small eigenvalue belongs to a mixture of projectors: the very large elements of $D^{-1}$ then nearly cancel during the elimination, and rounding errors remain.

The density and energy do not require all of $Z=M^{-1}$. From $M=L\Delta L^T$,

$$
ZL=L^{-T}\Delta^{-1}.
$$

The right side is upper triangular with diagonal elements $1/\Delta_k$. Let $r$ be the set of nonzero rows below the diagonal in column $k$ of $L$. The elements of this equation in rows $r$ and in row $k$ are

$$
Z_{rk}+Z_{rr}L_{rk}=0,\qquad Z_{kk}+Z_{kr}L_{rk}=1/\Delta_k .
$$

Since $Z$ is symmetric, they give

$$
Z_{rk}=-Z_{rr}L_{rk},\qquad Z_{kk}=1/\Delta_k-L_{rk}^TZ_{rk}.
$$

Starting from the last column, everything on the right is already known. The block $Z_{rr}$ lies on the factor pattern because eliminating $k$ coupled all vertices in $r$ to one another. No element outside the pattern is needed. For the 997 unknowns of the example, the pattern covers $(997+2\times20745)/997^2=4.3\%$ of the inverse. At $z=-0.7+0.2i$ Ha, the selected elements agree with the block formula evaluated from a dense inverse to about $10^{-14}$ in atomic units.

For occupied orbitals $\phi_n$ with energies $\varepsilon_n$, the density matrix per spin is $\rho=\sum_n\phi_n\phi_n^T$. Since $G=\sum_n\phi_n\phi_n^T/(\varepsilon_n-z)$ over all orbitals, a counterclockwise contour enclosing only the occupied levels gives

$$
\rho=-\frac1{2\pi i}\oint G(z)\,dz .
$$

Let $R$ denote the same integral applied to $M^{-1}$. Its grid block is $\rho$, and its grid-projector block is $\rho BD$. With two electrons per orbital,

$$
n(\mathbf r_g)=\frac{2R_{gg}}{h^2},\qquad E_{\rm loc}=2\sum_{gg'}(H_{\rm loc})_{gg'}R_{gg'},
$$

$$
E_{\rm nl}=2\operatorname{Tr}(\rho BDB^T)=2\sum_{gi}B_{gi}R_{gi}.
$$

Each required element accompanies a nonzero of $M$, and hence lies on the factor pattern. The dense matrix $BDB^T$ is never needed. The projector block offers a second route: multiplying it by $D^{-1}$ and taking the trace gives

$$
\operatorname{Tr}(GBDB^T)=n_p+\operatorname{Tr}\!\left[D^{-1}(M^{-1})_{pp}\right],
$$

where $n_p$ is the number of projectors and $pp$ labels their block. The constant $n_p$ integrates to zero on a closed contour. At a single energy, or in a sum over poles whose weights do not add to zero, it must be kept.

Take the contour as a circle, $z=a+Qe^{i\theta}$, now using $Q$ for its radius. Then $dz=iQe^{i\theta}d\theta$, and the midpoint rule with $N$ points gives

$$
\rho\approx-\frac1N\sum_{k=0}^{N-1}Qe^{i\theta_k}G(a+Qe^{i\theta_k}),\qquad \theta_k=\frac{2\pi(k+\frac12)}N .
$$

For a level at $\varepsilon=a+Qx$, write $\omega_k=e^{i\theta_k}$. Its approximate occupation is the mean of $\omega_k/(\omega_k-x)$. For $|x|<1$, expand this in powers of $x/\omega_k$. The mean of $\omega_k^{-m}$ vanishes unless $m=lN$, when it equals $(-1)^l$. Thus

$$
\frac1N\sum_k\frac{\omega_k}{\omega_k-x}=\sum_{l=0}^{\infty}(-x^N)^l=\frac1{1+x^N}.
$$

Both ends are rational functions of $x$, so the result also holds outside the circle, away from the poles. Occupied levels need $|x|^N\ll1$ and empty levels $|x|^N\gg1$, and a gap that is small compared with the radius puts levels close to $|x|=1$. What matters is the gap relative to the width of the occupied range: the smaller this ratio, the more points are needed.

Here the nine occupied levels lie between $-0.894652$ and $-0.883425$ Ha, and the next is at $0.021203$ Ha. With centre $-0.889038$ Ha and radius $0.071479$ Ha, the outermost occupied levels have $|x|\approx0.0056/0.0715=0.079$, and the first empty level has $x\approx0.910/0.0715=12.7$. For $N=12$ the occupation error is about $5.5\times10^{-14}$ at both edges. As $G(z^*)=G(z)^*$ for real $H$, six factorizations suffice.

The resulting density integrates to 18 electrons and differs from that obtained by diagonalizing $K+z=H$ by at most $4\times10^{-14}$ per square bohr. The energies are

$$
E_{\rm loc}+E_{\rm nl}=-15.2095-0.7854=-15.9949\ \mathrm{Ha},
$$

in agreement with twice the sum of the occupied eigenvalues. This is a band energy of noninteracting electrons in fixed wells, without electron repulsion. The nonlocal contribution is negative although most eigenvalues of $D$ are positive. These are not the eigenvalues of the potential itself, because the two s-like projectors of an atom are normalized but not orthogonal: their overlap is 0.76. In the space they span, the potential has eigenvalues $-0.264$ and $0.522$ Ha. The repulsive eigenvalue is the larger in magnitude, but the occupied orbitals favour the attractive eigenfunction: summed over atoms and both spins, their weights on the two are 12.8 and 4.9. The contributions are $-3.367$ and $2.580$ Ha, and the p-like projectors add only about $0.001$ Ha.

In practice the contour must be placed without diagonalization. At a real energy $\mu$ that is not an eigenvalue, the block factorization of $M$ is a congruence, which preserves the numbers of positive and negative eigenvalues. Write $n_-$ and $n_+$ for these numbers. Since $-D^{-1}$ has $n_+(D)$ negative eigenvalues,

$$
n_-(H-\mu)=n_-(M)-n_+(D).
$$

The factorization $L\Delta L^T$ is also a congruence, so $n_-(M)$ is the number of negative pivots. Each atomic $D$ has three positive eigenvalues, hence $n_+(D)=27$. At $\mu=-0.431$ Ha there are 36 negative pivots and $36-27=9$ levels below $\mu$; at $0.652$ Ha there are $66-27=39$. Both counts agree with diagonalization. Without the subtraction, the auxiliary amplitudes would be counted as electronic states. At real energies the pivot bound is lost, since $\eta=0$, and a general calculation must allow for row and column exchanges or a shifted $\mu$. The numerical output below lists the level counts and the local, nonlocal and band energies.

## Table of computed values

```
grid spacing 0.5 bohr, projector radius 2.4 bohr
well period 5.0 bohr, first centre (3.1, 2.9) bohr
well depth 2.0 Ha, width 1.5 bohr
D per atom (Ha), rows: [[-0.6, 0.3, 0.0, 0.0], [0.3, 0.4, 0.0, 0.0], [0.0, 0.0, 0.5, 0.0], [0.0, 0.0, 0.0, 0.5]]
--- grid 31 x 31: 961 points, 9 wells, 36 projectors
support sizes (points), min and max: 71 71
matrix nonzeros H_loc, M, K: 4681 9937 47179
factor entries below diagonal H_loc, M, K: 13831 20745 103038
factor ratios M/H_loc 1.500, K/H_loc 7.450
sum of squared column lengths H_loc, M, K: 321167 688981 14991872
factor entries of M, projectors first: 105648
minimum-degree factor entries H_loc, M, K: 10460 13790 32556
--- grid 63 x 63: 3969 points, 36 wells, 144 projectors
support sizes (points), min and max: 71 71
matrix nonzeros H_loc, M, K: 19593 40617 189585
factor entries below diagonal H_loc, M, K: 81447 115923 423714
factor ratios M/H_loc 1.423, K/H_loc 5.202
sum of squared column lengths H_loc, M, K: 3410639 6339079 62562126
--- test energy z = (-0.7+0.2j) Ha
largest block-inverse error 5.4e-15 1/Ha
largest selected-inverse error 9.4e-15 1/Ha
share of M^-1 entries computed 0.0427
Tr(G B D B^T) direct 9.38042164+0.39962898j, from border 9.38042164+0.39962898j
singular D (rank 27 of 36): error 5.1e-16 1/Ha
--- occupied levels -0.894652 to -0.883425 Ha, next 0.021203 Ha
positive eigenvalues of D: 27
mu = -0.431111 Ha: negative pivots 36, levels below 9
mu = 0.652393 Ha: negative pivots 66, levels below 39
--- contour centre -0.889038 Ha, radius 0.071479 Ha
contour points 12, factorizations 6
smallest grid pivot / Im z 31.180
smallest projector pivot 2.202e-01 1/Ha
electrons 18.0000000000
largest density 0.934552 per bohr^2, largest error 3.8e-14 per bohr^2
local energy -15.20952335 Ha, diagonalization -15.20952335 Ha
nonlocal energy -0.78535707 Ha, diagonalization -0.78535707 Ha
nonlocal energy from border block -0.78535707 Ha
band energy -15.99488042 Ha, diagonalization -15.99488042 Ha
```
